# Why moderate annealing raises sheet resistance in laser-activated arsenic-doped silicon: a program that tests the result

```python
"""Why a moderate anneal raises the sheet resistance of supersaturated Si:As.

Result under test: active donors n fall from C0 toward n_e as
    n(t) = n_e / (1 - (1-n_e/C0) exp(-kappa n_e t)),
kappa = D_i/(n_i Lambda^2), while conductivity obeys
    1/3 < d ln(sigma)/d ln(n) < 1,
so loss of carriers outweighs the gain in mobility.
C0: initial active density; n_e: equilibrium active density;
D_i: charged-defect part of the diffusivity at n=n_i;
n_i: intrinsic carrier density;
Lambda^2: diffusivity times mean capture time at a sink.
Electron-gas functions use Hartree units; densities elsewhere are cm^-3,
atomic transport uses nm and s. Material laws below are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, entr, erfc

BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
KB_EV = const.k / const.e
LATTICE_NM = const.physical_constants["lattice parameter of silicon"][0] * 1e9
MOBILITY_UNIT = BOHR_CM**2 * const.e / const.hbar
TO_AU = BOHR_CM**3
SITE_DENSITY = 8 / (LATTICE_NM * 1e-7)**3

# Inputs of the worked example (rough silicon values and model choices)
C0, DEPTH_NM, ANNEAL_C, TIME_S = 1e21, 50.0, 750.0, 1800.0
EPS, M_LONG, M_TRANS, VALLEYS = 11.7, 0.92, 0.19, 6
SCATTER_FACTOR = 5.0
M_DOS = (M_LONG * M_TRANS**2)**(1 / 3)
M_COND = 3 / (1 / M_LONG + 2 / M_TRANS)


def material_laws(temp_c):
    temp = temp_c + 273.15
    kt = KB_EV * temp
    n_eq = 2e22 * np.exp(-0.45 / kt)
    n_intr = 3.9e16 * temp**1.5 * np.exp(-0.60 / kt)
    d_intr = 10 * np.exp(-4.05 / kt) * 1e14
    d_neutral = 0.07 * np.exp(-3.45 / kt) * 1e14
    return n_eq, n_intr, d_intr, d_neutral


# ---------- electron gas: quadrature over sqrt(energy) ----------
def energy_grid(points):
    x = np.linspace(0, 0.4, points)
    dos = VALLEYS * np.sqrt(2) * M_DOS**1.5 * x / np.pi**2
    return x**2, dos * 2 * x * (x[1] - x[0])


ENERGY, WEIGHT = energy_grid(4001)


def fermi_level(n_au, kt, grid=None):
    energy, weight = (ENERGY, WEIGHT) if grid is None else grid
    return brentq(lambda mu: weight @ expit((mu - energy) / kt) - n_au,
                  -0.1, 0.1, xtol=1e-15)


def active_free_energy(n_au, kt):
    """Donor mixing term plus electron U-TS from the occupations."""
    mu = fermi_level(n_au, kt)
    occ = expit((mu - ENERGY) / kt)
    hole = expit((ENERGY - mu) / kt)
    electron = WEIGHT @ (ENERGY * occ - kt * (entr(occ) + entr(hole)))
    sites = SITE_DENSITY * TO_AU
    return electron + kt * n_au * (np.log(n_au / sites) - 1)


n_eq, n_intr, d_intr, d_neutral = material_laws(ANNEAL_C)
kt_eV = KB_EV * (ANNEAL_C + 273.15)
kt = kt_eV / HARTREE_EV
c0_au, neq_au = C0 * TO_AU, n_eq * TO_AU
ef_start, ef_eq = fermi_level(c0_au, kt), fermi_level(neq_au, kt)
drive_config = kt * np.log(C0 / n_eq)
drive_electron = ef_start - ef_eq
drive = drive_config + drive_electron


def free_energy_slope(n_au, h=1e-3):
    return (active_free_energy(n_au * (1 + h), kt)
            - active_free_energy(n_au * (1 - h), kt)) / (2 * h * n_au)


drive_direct = free_energy_slope(c0_au) - free_energy_slope(neq_au)
assert abs(drive_direct / drive - 1) < 1e-4
assert free_energy_slope(0.5 * neq_au) < free_energy_slope(neq_au)
coarse_grid = energy_grid(2001)
ef_grid_shift = (fermi_level(c0_au, kt, coarse_grid) - ef_start) * HARTREE_EV
assert abs(ef_grid_shift) < 1e-6

# Neutral clusters: minimise the whole free energy at fixed total arsenic.
CLUSTER_SIZE = 4
sites_au = SITE_DENSITY * TO_AU
cluster_ref = (c0_au - neq_au) / CLUSTER_SIZE
mu_atom = kt * np.log(neq_au / sites_au) + ef_eq
cluster_energy = CLUSTER_SIZE * mu_atom - kt * np.log(cluster_ref / sites_au)


def cluster_minimum(total_au):
    def objective(log_ratio):
        n_au = neq_au * np.exp(log_ratio)
        cluster = (total_au - n_au) / CLUSTER_SIZE
        free = active_free_energy(n_au, kt) + cluster * (
            cluster_energy + kt * (np.log(cluster / sites_au) - 1))
        return free / (neq_au * kt)
    fit = minimize_scalar(objective, bounds=(-1, 1), method="bounded",
                          options={"xatol": 1e-8})
    return neq_au * np.exp(fit.x)


n_low, n_high = [cluster_minimum(c0_au * f) for f in (0.85, 1.15)]
cluster_low = (0.85 * c0_au - n_low) / CLUSTER_SIZE
cluster_high = (1.15 * c0_au - n_high) / CLUSTER_SIZE
slope_direct = np.log(n_high / n_low) / np.log(cluster_high / cluster_low)
def_dlog = (fermi_level(neq_au * 1.001, kt)
            - fermi_level(neq_au * 0.999, kt)) / 0.002
slope_formula = kt / (CLUSTER_SIZE * (kt + def_dlog))
assert abs(cluster_minimum(c0_au) / neq_au - 1) < 1e-4
assert abs(slope_direct / slope_formula - 1) < 0.03
double_dose_gain = cluster_minimum(2 * c0_au) / neq_au


# ---------- capture by sinks ----------
def capture_area(a, r):
    inner = (a**2 * (r**3 - a**3) / 3 - (r**5 - a**5) / 5) / 6
    outer = r**3 / 3 * ((r**3 - a**3) / (3 * a) - (r**2 - a**2) / 2)
    return 3 * (inner + outer) / (r**3 - a**3)


def radial_operator(a, r, cells):
    edge = np.linspace(a, r, cells + 1)
    step = edge[1] - edge[0]
    volume = 4 * np.pi / 3 * np.diff(edge**3)
    link = 4 * np.pi * edge[1:-1]**2 / step
    matrix = np.diag(np.r_[link, 0] + np.r_[0, link])
    matrix -= np.diag(link, 1) + np.diag(link, -1)
    matrix[0, 0] += 4 * np.pi * a**2 / (step / 2)
    return volume, matrix


period_nm = 4 * LATTICE_NM
cell_radius = period_nm * (3 / (4 * np.pi))**(1 / 3)
capture_radius = LATTICE_NM / np.sqrt(2)
area = capture_area(capture_radius, cell_radius)
radial_areas = []
for cells in (200, 400):
    volume, operator = radial_operator(capture_radius, cell_radius, cells)
    times = np.linalg.solve(operator, volume)
    radial_areas.append(volume @ times / volume.sum())
assert abs(radial_areas[-1] / area - 1) < 1e-3
radial_shift = radial_areas[1] - radial_areas[0]

# Nearest-neighbour walk on a periodic diamond lattice, with one sink.
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([basis, basis + 1])
origins = 4 * np.array(list(np.ndindex(4, 4, 4)))
sites = (origins[:, None, :] + basis[None, :, :]).reshape(-1, 3)
delta = (sites[:, None, :] - sites[None, :, :] + 8) % 16 - 8
distance2 = (delta**2).sum(axis=2)
neighbour = distance2 == 3
assert np.all(neighbour.sum(axis=1) == 4)
free_site = distance2[0] > 8
hop = neighbour[np.ix_(free_site, free_site)] / 4.0
mean_hops = np.linalg.solve(np.eye(free_site.sum()) - hop,
                            np.ones(free_site.sum())).mean()
hop_length = np.sqrt(3) * LATTICE_NM / 4
lattice_area = mean_hops * hop_length**2 / 6
assert 0.6 < lattice_area / area < 1.6

# Fraction of donors that by chance have another within the second shell.
fraction = C0 / SITE_DENSITY
near = (distance2 > 0) & (distance2 <= 8)
paired_formula = 1 - (1 - fraction)**near[0].sum()
rng = np.random.default_rng(7)
occupied = rng.random((6000, len(sites))) < fraction
partners = occupied.astype(float) @ near.astype(float)
paired_direct = np.mean(partners[occupied] > 0)
assert abs(paired_direct - paired_formula) < 0.015


# ---------- deactivation kinetics ----------
def anneal(temp_c, time, sink_area=area):
    equilibrium, intrinsic, diff, _ = material_laws(temp_c)
    reduced = diff * equilibrium * time / (intrinsic * sink_area)
    density = equilibrium / (1 - (1 - equilibrium / C0) * np.exp(-reduced))
    diffusion_area = sink_area * (reduced + np.log(C0 / density))
    return density, diffusion_area


def rate(time, state, neutral):
    density = state[0] * C0
    diff = d_intr * density / n_intr + neutral
    return [-diff / area * (state[0] - n_eq / C0), diff]


n_final, moved_area = anneal(ANNEAL_C, TIME_S)
runs = [solve_ivp(rate, (0, TIME_S), [1, 0], args=(extra,), method="LSODA",
                  rtol=1e-9, atol=1e-11) for extra in (0.0, d_neutral)]
assert abs(runs[0].y[0, -1] * C0 / n_final - 1) < 1e-5
assert abs(runs[0].y[1, -1] / moved_area - 1) < 1e-5
log_area = area * np.log((C0 - n_eq) / (n_final - n_eq))
assert abs(runs[0].y[1, -1] / log_area - 1) < 1e-5
n_neutral = runs[1].y[0, -1] * C0
spread = np.sqrt(2 * moved_area)

# Full radial modes, without the single-rate approximation.
scale = np.sqrt(volume)
modes, vectors = eigh(operator / np.outer(scale, scale))
amplitudes = (vectors.T @ scale)**2 / volume.sum()
progress = area * np.linspace(0, 3, 4001)**2
excess = np.exp(-np.outer(progress, modes)) @ amplitudes
n_radial = n_eq + (C0 - n_eq) * excess
elapsed = cumulative_trapezoid(n_intr / (d_intr * n_radial), progress,
                               initial=0)
assert elapsed[-1] > TIME_S
radial_error = np.max(np.abs(n_radial - anneal(ANNEAL_C, elapsed)[0])) / C0
n_radial_final = np.interp(TIME_S, elapsed, n_radial)
assert radial_error < 0.08
assert abs(n_radial_final / n_final - 1) < 0.08


# ---------- transport ----------
def screening_factor(b):
    return np.log1p(b) - b / (1 + b)


def zero_temp_terms(density, mass=M_DOS):
    n_au = density * TO_AU
    k = (3 * np.pi**2 * n_au / VALLEYS)**(1 / 3)
    screen2 = 4 * VALLEYS * mass * k / (np.pi * EPS)
    return n_au, k, screen2


def mobility(density, mass=M_DOS):
    n_au, k, screen2 = zero_temp_terms(density, mass)
    inv_tau = (2 * np.pi * n_au * mass / (EPS**2 * k**3)
               * screening_factor(4 * k**2 / screen2))
    return MOBILITY_UNIT / (M_COND * inv_tau * SCATTER_FACTOR)


def mobility_angular(density):
    """Transport cross-section integrated directly over angle."""
    n_au, k, screen2 = zero_temp_terms(density)

    def integrand(angle):
        transfer2 = (2 * k * np.sin(angle / 2))**2
        cross = (2 * M_DOS / EPS / (transfer2 + screen2))**2
        return 2 * np.pi * np.sin(angle) * (1 - np.cos(angle)) * cross
    inv_tau = n_au * k / M_DOS * quad(integrand, 0, np.pi, epsabs=0)[0]
    return MOBILITY_UNIT / (M_COND * inv_tau * SCATTER_FACTOR)


def mobility_warm(density, temp):
    thermal = KB_EV * temp / HARTREE_EV
    n_au = density * TO_AU
    mu = fermi_level(n_au, thermal)
    occ = expit((mu - ENERGY) / thermal)
    window = occ * expit((ENERGY - mu) / thermal) / thermal
    screen2 = 4 * np.pi / EPS * (WEIGHT @ window)
    e = ENERGY[1:]
    k = np.sqrt(2 * M_DOS * e)
    tau = EPS**2 * k**3 / (2 * np.pi * n_au * M_DOS
                           * screening_factor(4 * k**2 / screen2))
    sigma = 2 / (3 * M_COND) * np.sum(WEIGHT[1:] * e * tau * window[1:])
    return sigma / n_au * MOBILITY_UNIT / SCATTER_FACTOR


def sheet_resistance(density, mobility_value):
    return 1 / (const.e * density * mobility_value * DEPTH_NM * 1e-7)


densities = np.geomspace(1e19, 2e21, 60)
angular = np.array([mobility_angular(n) for n in densities])
assert np.max(np.abs(angular / mobility(densities) - 1)) < 1e-6
sigma_slopes = np.diff(np.log(densities * angular)) / np.diff(np.log(densities))
assert np.all((sigma_slopes > 1 / 3) & (sigma_slopes < 1))
assert abs(mobility_warm(C0, 30) / mobility(C0) - 1) < 0.01

mob_start, mob_end = mobility(C0), mobility(n_final)
rs_start = sheet_resistance(C0, mob_start)
rs_end = sheet_resistance(n_final, mob_end)
ratio = rs_end / rs_start
angular_ratio = (C0 * mobility_angular(C0)
                 / (n_final * mobility_angular(n_final)))
assert (C0 / n_final)**(1 / 3) < angular_ratio < C0 / n_final
assert abs(angular_ratio / ratio - 1) < 1e-6

# Sizes of neglected effects
ratio_warm = (C0 * mobility_warm(C0, 300)
              / (n_final * mobility_warm(n_final, 300)))
assert ratio_warm > 1
LATTICE_MOBILITY = 1400.0
ratio_phonon = C0 / n_final * ((1 / mob_end + 1 / LATTICE_MOBILITY)
                              / (1 / mob_start + 1 / LATTICE_MOBILITY))
ratio_inactive = ratio * C0 / n_final
ratio_mass = (C0 * mobility(C0, M_COND)
              / (n_final * mobility(n_final, M_COND)))
k_start, k_eq = zero_temp_terms(C0)[1], zero_temp_terms(n_eq)[1]
exchange_shift = -(k_start - k_eq) / (np.pi * EPS) * HARTREE_EV
sparse_area = capture_area(capture_radius, 2 * cell_radius)
n_sparse = anneal(ANNEAL_C, TIME_S, sparse_area)[0]
position = np.linspace(0, 2 * DEPTH_NM, 4001)
edge_profile = np.maximum(C0 * erfc((position - DEPTH_NM) / 5) / 2, 1e17)
edge_after = np.minimum(edge_profile, n_final)
ratio_edge = (np.trapezoid(edge_profile * mobility(edge_profile), position)
              if hasattr(np, "trapezoid") else
              np.trapz(edge_profile * mobility(edge_profile), position))
edge_conductance = (np.trapezoid(edge_after * mobility(edge_after), position)
                    if hasattr(np, "trapezoid") else
                    np.trapz(edge_after * mobility(edge_after), position))
ratio_edge /= edge_conductance
ratio_spread = ratio * DEPTH_NM / (DEPTH_NM + spread)
assert min(ratio_edge, ratio_spread, ratio_phonon, ratio_mass) > 1

sweep_temps = [500, 600, 700, 750, 800, 900]
sweep = []
for temp_c in sweep_temps:
    density, moved = anneal(temp_c, TIME_S)
    sweep.append((temp_c, density, sheet_resistance(density, mobility(density)),
                  np.sqrt(2 * moved)))
peak = int(np.argmax([row[2] for row in sweep]))
assert 0 < peak < len(sweep) - 1

print(f"Initial active density: {C0:.2e} cm^-3")
print(f"Layer depth: {DEPTH_NM:.0f} nm; dose: {C0*DEPTH_NM*1e-7:.2e} cm^-2")
print(f"Anneal: {ANNEAL_C:.0f} C, {TIME_S:.0f} s; kT: {kt_eV:.4f} eV")
print(f"Equilibrium active density n_e: {n_eq:.3e} cm^-3")
print(f"Intrinsic density at anneal: {n_intr:.3e} cm^-3")
print(f"D_i: {d_intr*1e-14:.3e} cm^2/s")
print(f"D at C0: {d_intr*C0/n_intr*1e-14:.3e} cm^2/s")
print(f"Masses, density of states/conductivity: {M_DOS:.3f}/{M_COND:.3f} m_e")
print(f"Driving force, mixing part: {drive_config*HARTREE_EV:.3f} eV")
print(f"Driving force, electron part: {drive_electron*HARTREE_EV:.3f} eV")
print(f"Driving force, total: {drive*HARTREE_EV:.3f} eV/atom")
print(f"Same from free-energy differences: {drive_direct*HARTREE_EV:.3f} eV")
print(f"Cluster log slope, formula/minimum: {slope_formula:.4f}/{slope_direct:.4f}")
print(f"Active-density factor on doubling total As: {double_dose_gain:.3f}")
print(f"Sink spacing: {period_nm:.3f} nm; cell radius: {cell_radius:.3f} nm")
print(f"Capture radius: {capture_radius:.3f} nm")
print(f"As atoms per sink cell: {C0*(period_nm*1e-7)**3:.2f}")
print(f"Lambda^2, formula/radial: {area:.4f}/{radial_areas[-1]:.4f} nm^2")
print(f"Lambda^2, lattice walk: {lattice_area:.4f} nm^2")
print(f"Mean hops to capture: {mean_hops:.1f}")
print(f"Chance-neighbour fraction, formula/count: {paired_formula:.3f}/{paired_direct:.3f}")
print(f"Initial capture time: {area*n_intr/(d_intr*C0):.1f} s")
print(f"Final active density: {n_final:.3e} cm^-3")
print(f"Final density, full radial modes: {n_radial_final:.3e} cm^-3")
print(f"Largest single-rate error: {100*radial_error:.2f} % of C0")
print(f"Diffusion length sqrt(2 int D dt): {spread:.2f} nm")
print(f"Mobility before/after: {mob_start:.1f}/{mob_end:.1f} cm^2/Vs")
print(f"Carrier loss factor: {C0/n_final:.3f}")
print(f"Mobility gain factor: {mob_end/mob_start:.3f}")
print(f"Sheet resistance before/after: {rs_start:.1f}/{rs_end:.1f} ohm/sq")
print(f"Resistance ratio: {ratio:.3f}")
print(f"Lower bound on ratio: {(C0/n_final)**(1/3):.3f}")
print(f"Conductivity slope range: {sigma_slopes.min():.3f} to {sigma_slopes.max():.3f}")
for temp_c, density, resistance, length in sweep:
    print(f"{temp_c} C: n={density:.2e} cm^-3, Rs={resistance:.1f} ohm/sq, L={length:.2f} nm")
print(f"Ratio with 300 K electrons: {ratio_warm:.3f}")
print(f"Ratio with lattice mobility {LATTICE_MOBILITY:.0f} cm^2/Vs: {ratio_phonon:.3f}")
print(f"Ratio if inactive As scatters as ions: {ratio_inactive:.3f}")
print(f"Ratio using conductivity mass throughout: {ratio_mass:.3f}")
print(f"Exchange change of driving force, zero-temperature electrons: {exchange_shift:.3f} eV")
print(f"Final n with neutral-defect diffusion: {n_neutral:.3e} cm^-3")
print(f"Final n with eight times fewer sinks: {n_sparse:.3e} cm^-3")
print(f"Ratio with 5 nm graded edge: {ratio_edge:.3f}")
print(f"Ratio if depth grows by diffusion length: {ratio_spread:.3f}")
print(f"Radial mesh shift, 200 to 400 cells: {radial_shift:.2e} nm^2")
print(f"Fermi-level shift, 4001 to 2001 points: {ef_grid_shift:.2e} eV")
print("PASS")
```

It prints:

```
Initial active density: 1.00e+21 cm^-3
Layer depth: 50 nm; dose: 5.00e+15 cm^-2
Anneal: 750 C, 1800 s; kT: 0.0882 eV
Equilibrium active density n_e: 1.215e+20 cm^-3
Intrinsic density at anneal: 1.414e+18 cm^-3
D_i: 1.124e-19 cm^2/s
D at C0: 7.947e-17 cm^2/s
Masses, density of states/conductivity: 0.321/0.258 m_e
Driving force, mixing part: 0.186 eV
Driving force, electron part: 0.332 eV
Driving force, total: 0.518 eV/atom
Same from free-energy differences: 0.518 eV
Cluster log slope, formula/minimum: 0.1114/0.1114
Active-density factor on doubling total As: 1.087
Sink spacing: 2.172 nm; cell radius: 1.348 nm
Capture radius: 0.384 nm
As atoms per sink cell: 10.25
Lambda^2, formula/radial: 1.1094/1.1094 nm^2
Lambda^2, lattice walk: 1.1853 nm^2
Mean hops to capture: 128.6
Chance-neighbour fraction, formula/count: 0.276/0.277
Initial capture time: 139.6 s
Final active density: 1.488e+20 cm^-3
Final density, full radial modes: 1.505e+20 cm^-3
Largest single-rate error: 2.34 % of C0
Diffusion length sqrt(2 int D dt): 2.78 nm
Mobility before/after: 30.0/64.6 cm^2/Vs
Carrier loss factor: 6.722
Mobility gain factor: 2.155
Sheet resistance before/after: 41.7/130.0 ohm/sq
Resistance ratio: 3.120
Lower bound on ratio: 1.887
Conductivity slope range: 0.458 to 0.665
500 C: n=1.00e+21 cm^-3, Rs=41.7 ohm/sq, L=0.01 nm
600 C: n=9.82e+20 cm^-3, Rs=42.1 ohm/sq, L=0.21 nm
700 C: n=3.92e+20 cm^-3, Rs=74.3 ohm/sq, L=1.57 nm
750 C: n=1.49e+20 cm^-3, Rs=130.0 ohm/sq, L=2.78 nm
800 C: n=1.54e+20 cm^-3, Rs=127.4 ohm/sq, L=5.44 nm
900 C: n=2.33e+20 cm^-3, Rs=100.7 ohm/sq, L=28.50 nm
Ratio with 300 K electrons: 3.235
Ratio with lattice mobility 1400 cm^2/Vs: 3.196
Ratio if inactive As scatters as ions: 20.974
Ratio using conductivity mass throughout: 3.291
Exchange change of driving force, zero-temperature electrons: -0.034 eV
Final n with neutral-defect diffusion: 1.467e+20 cm^-3
Final n with eight times fewer sinks: 5.199e+20 cm^-3
Ratio with 5 nm graded edge: 2.799
Ratio if depth grows by diffusion length: 2.956
Radial mesh shift, 200 to 400 cells: -4.37e-05 nm^2
Fermi-level shift, 4001 to 2001 points: 4.72e-17 eV
PASS
```
